# Missing orientations of a crystal with m-fold surface energy

**Conventions.** A long column has fixed length, fixed cross-sectional area and flat ends perpendicular to its axis. Its edges carry no energy of their own. The sidewall with outward normal $\mathbf n(\theta)=(\cos\theta,\sin\theta)$ has the free energy per area

$$\gamma(\theta)=\gamma_0(1+\varepsilon\cos m\theta),\qquad \gamma_0>0,\quad 0<\varepsilon<1,\quad m\ge 2 \text{ an integer}.$$

Thus $\theta=0$ is an orientation of maximum energy. A prime denotes $d/d\theta$, and $\mathbf t=(-\sin\theta,\cos\theta)$. Angles in formulas are in radians.

## Problem 1. When does a flat sidewall become unstable?

Find the energy change when a flat sidewall is replaced by a shallow zigzag, and the value of $\varepsilon$ at which this change can first become negative.

**Solution.** Let the zigzag have slopes $+p$ and $-p$ over equal lengths, measured against the original plane. Slope $p$ stretches the wall by $\sqrt{1+p^2}$ and turns its normal by $-\arctan p$. The energy per original area is therefore

$$f(p)=\sqrt{1+p^2}\;\gamma(\theta-\arctan p).$$

In the average of $f(p)$ and $f(-p)$ the linear terms cancel. The change is $\tfrac12 f''(0)p^2$ to second order, with

$$f''(0)=\gamma+\gamma''=\gamma_0\left[1-\varepsilon(m^2-1)\cos m\theta\right].$$

This is the stiffness. It is smallest where $\cos m\theta=1$, so it first reaches zero at $\theta=0$ and its equivalents, when

$$\boxed{\varepsilon_c=\frac{1}{m^2-1}}$$

For $\varepsilon>\varepsilon_c$ the stiffness is negative around $\theta=0$, and the zigzag lowers the energy there.

## Problem 2. The envelope of the Wulff lines

By Wulff's theorem the equilibrium cross-section is, up to scale, the set $W$ of points $\mathbf r$ with $\mathbf r\cdot\mathbf n(\theta)\le\gamma(\theta)$ for all $\theta$. An orientation is called missing if its line $\mathbf r\cdot\mathbf n=\gamma$ does not touch $W$. Find the envelope of these lines, and show that no orientation is missing for $\varepsilon\le\varepsilon_c$.

**Solution.** An envelope point satisfies $\mathbf r\cdot\mathbf n=\gamma$ and the derivative of this condition, $\mathbf r\cdot\mathbf t=\gamma'$. Hence

$$\mathbf r(\theta)=\gamma\,\mathbf n+\gamma'\,\mathbf t,\qquad \frac{d\mathbf r}{d\theta}=(\gamma+\gamma'')\,\mathbf t .$$

The coordinates are

$$X=\gamma\cos\theta-\gamma'\sin\theta,\qquad Y=\gamma\sin\theta+\gamma'\cos\theta .$$

For $\varepsilon\le\varepsilon_c$ the stiffness is nonnegative and vanishes at most at isolated angles. The envelope then runs forward along $\mathbf t$ while its normal turns once through $2\pi$, so it is a closed convex curve. Each Wulff line supports it, so the curve bounds $W$ and every orientation is present.

For $\varepsilon>\varepsilon_c$ the envelope runs backward near $\theta=0$, and its branches must cross.

## Problem 3. Where do the branches cross?

Let $\varepsilon_c<\varepsilon<1$. Show that the envelope meets the axis $Y=0$ at exactly one angle $\theta_m$ between $0$ and $\pi/m$, and find the condition for it.

**Solution.** From Problem 2,

$$Y(0)=0,\qquad Y'(\theta)=(\gamma+\gamma'')\cos\theta .$$

On $0<\theta<\pi/m$ the cosine is positive. The stiffness rises steadily from a negative to a positive value and vanishes at

$$\theta_s=\frac1m\arccos\frac{1}{\varepsilon(m^2-1)} .$$

So $Y$ first falls below zero, then rises to $Y(\pi/m)=\gamma_0(1-\varepsilon)\sin(\pi/m)>0$. It has one zero in the interval, and this zero lies beyond $\theta_s$. Dividing $Y(\theta_m)=0$ by $\gamma\cos\theta_m$ gives

$$\boxed{\tan\theta_m=-\frac{\gamma'(\theta_m)}{\gamma(\theta_m)}=\frac{m\varepsilon\sin m\theta_m}{1+\varepsilon\cos m\theta_m}}$$

Since $\gamma(-\theta)=\gamma(\theta)$, the branch at $-\theta_m$ passes through the same point. Its distance from the origin is $D=\gamma(\theta_m)/\cos\theta_m$.

## Problem 4. Which orientations are missing?

Show that the orientations $|\theta|<\theta_m$ and their rotations by multiples of $2\pi/m$ are missing, and that all others are present. Interpret $\theta_m$ in the polar plot of $1/\gamma$.

**Solution.** *The polar plot.* The first coordinate of the plot is $\cos\theta/\gamma$, with

$$\frac{d}{d\theta}\,\frac{\cos\theta}{\gamma}=-\frac{Y}{\gamma^2}.$$

Since $Y<0$ for $0<\theta<\theta_m$, this coordinate grows until it reaches $1/D$ at $\theta_m$. By symmetry the same vertical line touches the plot at $-\theta_m$. It is the common tangent, and between the contacts the plot lies inside it:

$$D\cos\theta<\gamma(\theta)\qquad\text{for } |\theta|<\theta_m .$$

*Missing orientations.* For $|\theta|<\theta_m$,

$$\mathbf n(\theta)=\frac{\sin(\theta_m+\theta)}{\sin2\theta_m}\,\mathbf n(\theta_m)+\frac{\sin(\theta_m-\theta)}{\sin2\theta_m}\,\mathbf n(-\theta_m).$$

Both coefficients are positive, and their sum is $\cos\theta/\cos\theta_m$. Every point of $W$ obeys $\mathbf r\cdot\mathbf n(\pm\theta_m)\le\gamma(\theta_m)$, hence

$$\mathbf r\cdot\mathbf n(\theta)\le D\cos\theta<\gamma(\theta).$$

The line of orientation $\theta$ does not touch $W$.

*Present orientations.* The arc $\theta_m\le\theta\le2\pi/m-\theta_m$ has positive stiffness. It joins the crossing point to that point's image under rotation by $2\pi/m$. The $m$ rotated arcs form a closed convex curve whose normal jumps by $2\theta_m$ at each corner. The curve satisfies the Wulff inequalities with equality on its arcs and, by the tangent inequality, strictly in the gaps. It therefore lies in $W$, and every orientation on an arc is present.

## Problem 5. Growth of the gap above threshold

Write $\varepsilon=\varepsilon_c(1+\delta)$. Find $\theta_m$ and $\theta_s$ to leading order in small $\delta>0$.

**Solution.** Integrating $Y'$ with $\theta^2$ of order $\delta$ gives

$$\frac{Y}{\gamma_0}=\int_0^\theta\left[1-(1+\delta)\cos mu\right]\cos u\,du=-\delta\,\theta+\frac{m^2\theta^3}{6}+O(\delta^{5/2}).$$

The nonzero root, and the corresponding expansion of the stiffness, give

$$\theta_m\simeq\frac{\sqrt{6\delta}}{m},\qquad \theta_s\simeq\frac{\sqrt{2\delta}}{m}.$$

The gap opens continuously from zero width. To this order it is $\sqrt3$ times as wide as the range of negative stiffness.

## Problem 6. A sixfold nitride column

A model column of a hexagonal nitride semiconductor has its sidewall normals in the basal plane, and its sidewall energy follows the law above with $m=6$. Treat three assumed anisotropies, $\varepsilon=$ 0.02, 0.03 and 0.05. For the largest, find the corner angle, the energy gained by faceting the orientation $\theta=0$, and the distance from axis to corner when the middle of each rounded side is 100 nm from the axis.

**Solution.** The threshold is $\varepsilon_c=1/35$, or 0.0286. The anisotropy 0.02 lies below it, so that column has no missing orientation. The other two lie above it. Solving the condition of Problem 3 gives:

| $\varepsilon$ | $\delta$ | $\theta_s$ (degrees) | $\theta_m$ (degrees) | missing share of orientations (%) |
|---|---|---|---|---|
| 0.03 | 0.0500 | 2.96 | 5.14 | 17.1 |
| 0.05 | 0.750 | 9.19 | 16.6 | 55.4 |

The share is the gap $2\theta_m$ divided by the period $2\pi/6$. For $\varepsilon=$ 0.03 the leading-order formula of Problem 5 gives $\theta_m\simeq$ 5.23 degrees.

For $\varepsilon=$ 0.05:

- **Corner angle.** The normal jumps by $2\theta_m$, so the interior angle is $\pi-2\theta_m$, or 146.8 degrees.
- **Energy gain.** Facets at $\pm\theta_m$ replace a flat wall at $\theta=0$. The energy per original area falls from $\gamma(0)$ to $\gamma(\theta_m)/\cos\theta_m$, a reduction of 1.45 %.
- **Corner distance.** At $\theta=\pi/6$ we have $\gamma'=0$, so the middle of a side lies at distance $\gamma_0(1-\varepsilon)$ before scaling. The corner distance is

$$d_{\text{corner}}=d_{\text{side}}\,\frac{1+\varepsilon\cos6\theta_m}{(1-\varepsilon)\cos\theta_m},$$

which gives 109 nm.

The model cross-section therefore has six corners, centred on the orientations of maximum energy, joined by six rounded sides.